Appendix A. The stress-free cubic–tetragonal boundary and the adaptive cell in a model of Pb(Zn1/3Nb2/3)O3–PbTiO3

A.1 Model and conventions

The model crystal stands for Pb(Zn1/3Nb2/3)O3–PbTiO3 near the morphotropic boundary. On cooling it passes from a cubic to a tetragonal phase at an assumed temperature Tc = 450 K, where the lattice parameters jump. All its lattice parameters are assumed, so the numbers below belong to the model:

cubic phase at Tc: a0 = 4.060 Å
tetragonal phase at Tc: a = 4.052 Å, c = 4.080 Å
tetragonal phase at 300 K: aR = 4.034 Å, cR = 4.090 Å

Axes 1, 2 and 3 are the cube axes of the parent. The tetragonal phase is a stack of two twins. Twin 1 has its long axis along axis 1 and fills the volume fraction w, measured in the parent configuration. Twin 2 has its long axis along axis 2 and fills 1 − w. Strains are relative to the cubic phase at Tc and are kept to first order, except in A.6, where finite rotations are used. The twin period is taken as small compared with the size of the twinned region, and the boundary condition is imposed on the displacement averaged over that period. "Stress-free" refers to these averaged fields.

The task is to find w, the normal n of the plane on which the twinned phase meets the cubic phase at Tc without stress, and the averaged cell.

A.2 An attempt that is wrong

WRONG. The result of this section is false. Primes mark its quantities.

(W1) The strains are taken from the cell at 300 K:
e_a′ = (aR − a0)/a0, e_c′ = (cR − a0)/a0.

(W2) The averaged strain of the twins is diagonal, with the entries
E11′ = w′e_c′ + (1 − w′)e_a′,
E22′ = w′e_a′ + (1 − w′)e_c′,
E33′ = e_a′.

(W3) Axis 1 is to lie in the boundary unstretched, so E11′ = 0. This gives
w′ = (a0 − aR)/(cR − aR) = 0.464.

(W4) Now E22′ = e_a′ + e_c′ is positive and E33′ = e_a′ is negative. The plane that contains axis 1 and a second unstretched direction has the normal
n′ ∥ (0, √(e_a′ + e_c′), ±√(−e_a′)).
It is tilted from axis 2 towards ±axis 3 by θ′ = 68.6 degrees.

(W5) The averaged cell has the edges
a_m′ = w′cR + (1 − w′)aR = 4.060 Å,
c_m′ = w′aR + (1 − w′)cR = 4.064 Å,
b_m′ = aR = 4.034 Å.

False conclusion: at Tc the boundary has the minor twin fraction 0.464 and the tilt 68.6 degrees.

A.3 The symptom

The phases that touch at Tc have the parameters a0, a and c. Their strains are
e_a = (a − a0)/a0 = −0.00197, e_c = (c − a0)/a0 = 0.00493.
A stress-free boundary must leave every direction in its plane unstretched when these strains are inserted. The attempt can be put to this test.

Let r′ = −e_a′/e_c′. From W3 and W4,
w′ = r′/(1 + r′), n2′² = 1 − r′, n3′² = r′.

Along axis 1 the twinned phase with fraction w′ has the strain
η = e_a + w′(e_c − e_a) = (e_a + r′e_c)/(1 + r′).

The second direction in the plane is t = (0, n3′, −n2′). Since E11 + E22 = e_a + e_c for any twin fraction, E22 = e_a + e_c − η, and the strain along t is
r′(e_a + e_c − η) + (1 − r′)e_a = e_a + r′e_c − r′η = (1 + r′)η − r′η = η.

The averaged strain is diagonal and axis 1 is a principal axis, so there is no shear between axis 1 and t. The proposed plane is therefore stretched equally in all its directions, by
η = (e_a e_c′ − e_a′e_c)/(e_c′ − e_a′) = 0.00123.

The cubic side has zero strain. Over a boundary length of 1000 nm the two faces differ in length by 1.23 nm. They can be joined coherently if stress removes this difference, which contradicts the claim of a stress-free boundary.

Checking the sum of the cell edges against aR + cR does not reveal the fault, because W5 gives a_m′ + c_m′ = aR + cR whatever the value of w′.

A.4 The faulty line

The faulty line is W1. Its numerator can be split as
aR − a0 = (a − a0) + (aR − a).
The first bracket is the jump at Tc. The second is the change of the tetragonal cell between Tc and 300 K, which plays no part in a boundary formed at Tc. The same split holds for cR. Lines W2 to W4 are valid algebra applied to the wrong strains.

The formula for η shows when the slip would do no harm: η vanishes if e_a′/e_c′ = e_a/e_c. A common factor in both strains thus changes neither w nor n. In the model the ratio −e_a/e_c is 0.400 at Tc, while W1 puts 0.867 in its place.

A.5 The mended derivation

Step 1: the twins fit each other. With the unit vectors k = (1, 1, 0)/√2 and m = (1, −1, 0)/√2, the strains of the two twins differ by
diag(e_c, e_a, e_a) − diag(e_a, e_c, e_a) = (e_c − e_a)(k⊗m + m⊗k).
This is the symmetric part of 2(e_c − e_a) m⊗k, a displacement gradient that leaves the plane normal to k unstretched. With a suitable relative rotation, the twins meet on that plane without stress.

Step 2: the condition at the parent. The displacement is continuous across a plane with unit normal n if its gradient jumps by b⊗n, where b is a constant vector. The averaged strain E of the twinned phase must then be
E = (b⊗n + n⊗b)/2.
The eigenvalues of this matrix are 0 and (b·n ± |b|)/2. Because |b·n| ≤ |b|, the last two do not have the same sign. One principal strain must therefore vanish, and the other two must not share a sign.

Step 3: the twin fraction. The averaged strain has the entries
E11 = w e_c + (1 − w)e_a,
E22 = w e_a + (1 − w)e_c,
E33 = e_a.
In the model e_a < 0 and e_a + e_c > 0. As E33 is not zero, E11 or E22 must be. The two choices differ by an exchange of the twin labels. Taking E11 = 0 gives

w = −e_a/(e_c − e_a) = (a0 − a)/(c − a) = 0.286.

From 1 − 2w = (e_a + e_c)/(e_c − e_a) > 0 it follows that w < 1/2, so w is the fraction of the minor twin.

Step 4: the habit plane. With E11 = 0, the averaged strain is E = diag(0, e_a + e_c, e_a). Let p = √(e_a + e_c) and q = √(−e_a), so that p² + q² = e_c. The choice
n = (0, p, ±q)/√e_c, b = √e_c (0, p, ∓q)
gives (b⊗n + n⊗b)/2 = diag(0, p², −q²) = E, as required. Hence

n ∥ (0, √(e_a + e_c), ±√(−e_a)).

The tilt θ from axis 2 follows from tan θ = √(−e_a/(e_a + e_c)), which gives θ = 39.2 degrees.

A.6 The adaptive cell

The averaged cell follows from the edge vectors of the two twins. In the plane of axes 1 and 2, the parent edges become (a, 0) and (0, c) in twin 2. Twin 1 is turned clockwise by an angle ω, so its edges are
(c cos ω, −c sin ω) and (a sin ω, a cos ω).
The parent direction (1, −1) lies in the twin wall and must have the same image (a, −c) in both twins. This requires
cos ω = 2ac/(a² + c²), sin ω = (c² − a²)/(a² + c²).

Let A1 and A2 be the edge vectors averaged with the weights w and 1 − w. Then
|A1|² = [wc + (1 − w)a]² − D,
|A2|² = [wa + (1 − w)c]² − D,
D = 2w(1 − w)ac(c − a)²/(a² + c²),
A1·A2 = −w(1 − w)(c² − a²)²/(a² + c²).

To first order in c − a, the edges are

a_m = wc + (1 − w)a, c_m = wa + (1 − w)c, b_m = a,

and therefore a_m + c_m = a + c.

The edge b_m lies along axis 3, normal to the other two. For 0 < w < 1 and c ≠ a the product A1·A2 is negative, so the angle β between A1 and A2 exceeds 90 degrees and, unless w = 1/2, the averaged cell is monoclinic in shape. Each twin remains tetragonal, hence the name pseudo-monoclinic. The excess of β over 90 degrees is of second order in c − a. In the model at Tc it is 0.00111 degrees.

The relations for the edges hold at any temperature if a and c are the tetragonal parameters at that same temperature. At Tc the stress-free boundary fixes w, and to first order
a_m = a0 = 4.060 Å, c_m = a + c − a0 = 4.072 Å, b_m = 4.052 Å.

If the twin fraction set at Tc is assumed to be kept on cooling, the cell at 300 K has
a_m = 4.050 Å, c_m = 4.074 Å, b_m = 4.034 Å.
The room-temperature parameters enter here, after w has been fixed by the jumps at Tc.

A.7 Size of the error in the model crystal

The comparison is made at Tc, where the boundary forms.

Minor twin fraction: wrong 0.464, mended 0.286. The wrong value is 1.62 times the mended one.

Tilt of the habit normal from axis 2: wrong 68.6 degrees, mended 39.2 degrees. The error is 29.4 degrees.

Edge c_m: wrong 4.064 Å, mended 4.072 Å.

Edge b_m: wrong 4.034 Å, mended 4.052 Å.

Edge a_m: 4.060 Å in both cases, because both calculations impose a_m = a0. Agreement in this edge is therefore no check on the strains.

Strain left in the boundary plane: 0.00123 for the wrong plane and twin fraction, zero to first order for the mended ones. Since E11 vanishes at the mended fraction, this misfit can also be written as
η = (w′ − w)(c − a)/a0,
which ties it directly to the error in the twin fraction.